# Supercell force constants and interpolated phonon frequencies of a third-neighbor chain: a program that tests the result

```python
"""
Result under test: in a periodic supercell of N atoms, a displacement yields
force constants summed over periodic images. They give exact frequencies at
commensurate wavevectors. Between these, nearest-image interpolation acts as if
each spring K_m had the folded length r_m (distance of m to a multiple of N);
for springs up to third neighbors the error vanishes everywhere once N >= 6.

Symbols: K = (K1, K2, K3) springs in N/m; theta = q*a, with q the wavevector
and a the spacing; S = M*omega^2 in N/m; Phi = force constants in N/m.
Displacements are in pm, so forces are in pN.
"""
import numpy as np
from scipy import constants as const

K = np.array([20.0, 5.0, 2.0])
mass_u = 50.0
mass = mass_u * const.atomic_mass
spacing_pm = 300.0
step_pm = 1.0


def energy(u, springs):
    return 0.5 * sum(k * np.sum((np.roll(u, -m) - u) ** 2)
                     for m, k in enumerate(springs, 1))


def force_on_atom(u, j, springs):
    """Central difference of the energy, moving atom j alone."""
    plus, minus = u.copy(), u.copy()
    plus[j] += 1.0
    minus[j] -= 1.0
    return -(energy(plus, springs) - energy(minus, springs)) / 2.0


def supercell_forces(N, springs):
    """Long ring in which atom 0 and all its images are displaced."""
    u = np.zeros(12 * N)
    u[::N] = step_pm
    return np.array([force_on_atom(u, j, springs) for j in range(N)])


def supercell_constants(N, springs):
    return -supercell_forces(N, springs) / step_pm


def interpolate(theta, phi, share=True):
    """Fourier sum with each constant placed at its nearest image."""
    N = len(phi)
    total = np.zeros_like(np.asarray(theta, float), dtype=complex)
    for j in range(N):
        shortest = min(j, N - j)
        places = [d for d in (j, j - N) if abs(d) == shortest]
        if not share:
            places = places[:1]
        total = total + phi[j] * sum(np.exp(1j * theta * d)
                                     for d in places) / len(places)
    return total


def exact_S(theta, springs):
    return 4 * sum(k * np.sin(m * theta / 2) ** 2
                   for m, k in enumerate(springs, 1))


def folded_length(m, N):
    return min(m % N, N - m % N)


def folded_S(theta, springs, N):
    return 4 * sum(k * np.sin(folded_length(m, N) * theta / 2) ** 2
                   for m, k in enumerate(springs, 1))


def freq_THz(S):
    return np.sqrt(np.maximum(S, 0.0) / mass) / (2 * np.pi) / 1e12


def clean(x, digits=4):
    return round(float(x), digits) + 0.0


# Force constants of the chain, from displacing a single atom of a long ring
ring = 120
single = np.zeros(ring)
single[0] = step_pm
column = np.array([-force_on_atom(single, j, K) / step_pm
                   for j in range(ring)])
Phi = {0: 2 * K.sum()}
for m in (1, 2, 3):
    Phi[m] = Phi[-m] = -K[m - 1]
expected = np.zeros(ring)
for l, value in Phi.items():
    expected[l % ring] = value
assert np.allclose(column, expected, atol=1e-9)

# Dispersion relation against diagonalization of the ring
hessian = np.array([np.roll(column, s) for s in range(ring)])
ring_theta = 2 * np.pi * np.arange(ring) / ring
assert np.allclose(np.linalg.eigvalsh(hessian),
                   np.sort(exact_S(ring_theta, K)), atol=1e-8)

grid = np.linspace(0.001 * np.pi, np.pi, 4000)
phi_N, S_N = {}, {}
for N in range(2, 9):
    phi = supercell_constants(N, K)
    phi_N[N] = phi
    # Supercell displacement gives image sums
    image_sum = np.zeros(N)
    for l, value in Phi.items():
        image_sum[l % N] += value
    assert np.allclose(phi, image_sum, atol=1e-9)
    # Exact at commensurate wavevectors
    matrix = np.array([[phi[(i - j) % N] for j in range(N)]
                       for i in range(N)])
    commensurate = 2 * np.pi * np.arange(N) / N
    assert np.allclose(np.linalg.eigvalsh(matrix),
                       np.sort(exact_S(commensurate, K)), atol=1e-8)
    assert np.allclose(interpolate(commensurate, phi),
                       exact_S(commensurate, K), atol=1e-8)
    # Folded springs reproduce the interpolated curve
    curve = interpolate(grid, phi)
    assert np.max(np.abs(curve.imag)) < 1e-8
    assert np.allclose(curve.real, folded_S(grid, K, N), atol=1e-8)
    S_N[N] = curve.real
    # Where the curve is exact
    gap = np.abs(interpolate(ring_theta, phi) - exact_S(ring_theta, K))
    if N <= 5:
        is_commensurate = (np.arange(ring) * N) % ring == 0
        assert np.all(gap[is_commensurate] < 1e-8)
        assert np.all(gap[~is_commensurate] > 1e-3)
    else:
        assert np.all(gap < 1e-8)

# Closed forms of the error in S
S_grid = exact_S(grid, K)
error4, error5 = S_N[4] - S_grid, S_N[5] - S_grid
assert np.allclose(error4, -8 * K[2] * np.sin(grid) ** 2 * np.cos(grid),
                   atol=1e-8)
assert np.allclose(error5, -4 * K[2] * np.sin(2.5 * grid) * np.sin(grid / 2),
                   atol=1e-8)
assert np.allclose(S_N[2] - S_grid, -4 * np.sin(grid) ** 2
                   * (K[1] + 2 * K[2] * np.cos(grid)), atol=1e-8)
largest4 = 16 * K[2] / (3 * np.sqrt(3))
# The grid misses the true maximum by a relative amount of about 1e-7
assert abs(np.max(np.abs(error4)) / largest4 - 1) < 1e-5

# Frequency error from the error in S
nu_exact = freq_THz(S_grid)
nu4 = freq_THz(S_N[4])
assert np.allclose(nu4 - nu_exact, error4 / (4 * np.pi ** 2 * mass
                   * (nu4 + nu_exact)) / 1e24, atol=1e-8)

# Unshared constant at the cell boundary, N = 6
one_sided = interpolate(grid, phi_N[6], share=False)
assert np.allclose(one_sided.real, S_grid, atol=1e-8)
assert np.allclose(one_sided.imag, -2 * K[2] * np.sin(3 * grid), atol=1e-8)

# Accidental exact point at an incommensurate wavevector, N = 2
special = np.array([20.0, 2.0, 2.0])
theta_special = 2 * np.pi / 3
value = interpolate(theta_special, supercell_constants(2, special))
assert abs(value - exact_S(theta_special, special)) < 1e-8

# Sound speeds: slope of the computed curves against the moment formula
small = 1e-3
speeds = {}
for N in (None, 2, 3, 4, 5, 6):
    lengths = [m if N is None else folded_length(m, N) for m in (1, 2, 3)]
    moment = sum(r * r * k for r, k in zip(lengths, K))
    speeds[N] = spacing_pm * 1e-12 * np.sqrt(moment / mass)
    S_small = (exact_S(small, K) if N is None
               else interpolate(small, phi_N[N]).real)
    slope = spacing_pm * 1e-12 * np.sqrt(S_small / mass) / small
    # Curvature of the dispersion enters at relative order small**2
    assert abs(slope / speeds[N] - 1) < 1e-5
assert all(speeds[N] < speeds[None] for N in (2, 3, 4, 5))
assert abs(speeds[6] / speeds[None] - 1) < 1e-12

print("Springs K1, K2, K3 (N/m):", *K)
print(f"Mass (u): {mass_u:.1f}; spacing (pm): {spacing_pm:.1f}; "
      f"displacement (pm): {step_pm:.1f}")
print("Chain constants Phi(0..3) (N/m):", *[clean(x, 3) for x in column[:4]])
for N in (4, 5):
    print(f"N={N} forces on atoms 0..{N-1} (pN):",
          *[clean(x, 3) for x in supercell_forces(N, K)])
    print(f"N={N} image-summed constants (N/m):",
          *[clean(x, 3) for x in phi_N[N]])
print(f"N=6 constant at j=3 (N/m): {phi_N[6][3]:.3f}")
for N, points in ((4, (0, 0.25, 0.5, 0.75, 1)),
                  (5, (0, 0.2, 0.4, 0.6, 0.8, 1))):
    print(f"N={N}: qa/pi, S exact, S supercell (N/m), "
          "nu exact, nu supercell, error (THz)")
    for x in points:
        s0 = exact_S(x * np.pi, K)
        s1 = interpolate(x * np.pi, phi_N[N]).real
        f0, f1 = freq_THz(s0), freq_THz(s1)
        print(f"  {x:.2f} {clean(s0):9.4f} {clean(s1):9.4f} "
              f"{clean(f0):8.4f} {clean(f1):8.4f} {clean(f1 - f0):8.4f}")
print(f"N=4 largest |S error| (N/m): {largest4:.4f} at qa/pi = "
      f"{np.arccos(1/np.sqrt(3))/np.pi:.4f} and "
      f"{np.arccos(-1/np.sqrt(3))/np.pi:.4f}")
print("Largest frequency error over the zone:")
for N in range(2, 8):
    difference = freq_THz(S_N[N]) - nu_exact
    i = np.argmax(np.abs(difference))
    if N <= 5:
        wavenumber = difference[i] * 1e12 / (100 * const.c)
        print(f"  N={N}: {difference[i]:.4f} THz = {wavenumber:.2f} cm^-1 "
              f"at qa/pi = {grid[i]/np.pi:.3f}")
    else:
        print(f"  N={N}: {abs(clean(difference[i], 6)):.6f} THz")
print(f"Sound speed, exact (m/s): {speeds[None]:.1f}")
for N in (2, 3, 4, 5, 6):
    print(f"Sound speed, N={N} (m/s): {speeds[N]:.1f}; relative error (%): "
          f"{clean(100*(speeds[N]/speeds[None]-1), 2):.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Springs K1, K2, K3 (N/m): 20.0 5.0 2.0
Mass (u): 50.0; spacing (pm): 300.0; displacement (pm): 1.0
Chain constants Phi(0..3) (N/m): 54.0 -20.0 -5.0 -2.0
N=4 forces on atoms 0..3 (pN): -54.0 22.0 10.0 22.0
N=4 image-summed constants (N/m): 54.0 -22.0 -10.0 -22.0
N=5 forces on atoms 0..4 (pN): -54.0 20.0 7.0 7.0 20.0
N=5 image-summed constants (N/m): 54.0 -20.0 -7.0 -7.0 -20.0
N=6 constant at j=3 (N/m): -4.000
N=4: qa/pi, S exact, S supercell (N/m), nu exact, nu supercell, error (THz)
  0.00    0.0000    0.0000   0.0000   0.0000   0.0000
  0.25   28.5442   22.8873   2.9510   2.6425  -0.3085
  0.50   64.0000   64.0000   4.4188   4.4188   0.0000
  0.75   79.4558   85.1127   4.9235   5.0957   0.1723
  1.00   88.0000   88.0000   5.1815   5.1815   0.0000
N=5: qa/pi, S exact, S supercell (N/m), nu exact, nu supercell, error (THz)
  0.00    0.0000    0.0000   0.0000   0.0000   0.0000
  0.20   19.7852   17.3131   2.4569   2.2983  -0.1586
  0.40   52.9656   52.9656   4.0198   4.0198   0.0000
  0.60   71.2148   77.6869   4.6612   4.8684   0.2072
  0.80   82.0344   82.0344   5.0027   5.0027   0.0000
  1.00   88.0000   80.0000   5.1815   4.9403  -0.2411
N=4 largest |S error| (N/m): 6.1584 at qa/pi = 0.3041 and 0.6959
Largest frequency error over the zone:
  N=2: -1.0319 THz = -34.42 cm^-1 at qa/pi = 0.325
  N=3: -0.8697 THz = -29.01 cm^-1 at qa/pi = 0.304
  N=4: -0.3086 THz = -10.30 cm^-1 at qa/pi = 0.246
  N=5: -0.2411 THz = -8.04 cm^-1 at qa/pi = 1.000
  N=6: 0.000000 THz
  N=7: 0.000000 THz
Sound speed, exact (m/s): 7929.1
Sound speed, N=2 (m/s): 4883.4; relative error (%): -38.41
Sound speed, N=3 (m/s): 5205.7; relative error (%): -34.35
Sound speed, N=4 (m/s): 6747.4; relative error (%): -14.90
Sound speed, N=5 (m/s): 7213.3; relative error (%): -9.03
Sound speed, N=6 (m/s): 7929.1; relative error (%): 0.00
ALL CHECKS PASSED
```
